# Simmons–Taylor occupancy: limits and scaling in exponential tails

Under illumination, a continuum of traps with one ratio of capture coefficients fills to a common plateau between two trap quasi-Fermi levels. This page derives the plateau, its edges and the recombination rate, then applies them to a model of illuminated a-Si:H with two exponential band tails.

## Premises and conventions

- Each trap holds zero or one electron, with degeneracy factor 1. The capture coefficients $c_n$ and $c_p$ do not depend on the trap energy $E$.
- The free densities $n$ and $p$ are prescribed; no charge balance is solved. Free carriers obey Boltzmann statistics, and the state is steady.
- $U$ is the net recombination rate per volume, $g(E)$ the trap density per volume and energy, and $f$ the electron occupancy.

Detailed balance fixes the emission rates as $c_n n_1$ and $c_p p_1$, with

$$n_1=N_c e^{-(E_c-E)/kT},\qquad p_1=N_v e^{-(E-E_v)/kT},\qquad n_1p_1=n_i^2 .$$

Equating net electron capture to net hole capture gives

$$f=\frac{c_n n+c_p p_1}{c_n(n+n_1)+c_p(p+p_1)} .$$

## Dimensional analysis

Four rates enter $f$: two of capture and two of emission. They share one dimension, so three ratios remain. With $S=c_n n+c_p p$, choose

$$r=\frac{c_p p}{c_n n},\qquad x=\frac{c_n n_1}{S}=e^{(E-E_{tn})/kT},\qquad y=\frac{c_p p_1}{S}=e^{-(E-E_{tp})/kT}.$$

Here the trap quasi-Fermi levels are the energies at which an emission rate equals $S$:

$$E_{tn}=E_c+kT\ln\frac{S}{c_nN_c},\qquad E_{tp}=E_v-kT\ln\frac{S}{c_pN_v}.$$

The occupancy becomes

$$f=\frac{f_0+y}{1+x+y},\qquad f_0=\frac{c_n n}{S}=\frac1{1+r}.$$

Multiplying both capture coefficients by the same factor leaves $f$ unchanged and multiplies $U$ by that factor.

## Occupancy: plateau and edges

**Plateau** ($x,y\ll1$). To first order,

$$f\simeq\frac{1-x+r\,y}{1+r}.$$

**Upper edge** ($y\ll f_0$). Here $f\simeq f_0/(1+x)$, a Fermi function scaled by $f_0$. At $E_{tn}$ the occupancy is $f_0/2$.

**Lower edge** ($x\ll 1-f_0$). Here $1-f\simeq(1-f_0)/(1+y)$, so the hole occupancy has the same form.

**Capture ratio.** The carrier quasi-Fermi levels $E_{Fn}$ and $E_{Fp}$ satisfy

$$E_{tn}-E_{Fn}=kT\ln(1+r),\qquad E_{Fp}-E_{tp}=kT\ln(1+1/r).$$

| Regime | $f_0$ | $(E_{tn}-E_{Fn})/kT$ | $(E_{Fp}-E_{tp})/kT$ |
|---|---|---|---|
| $r\ll1$ | $1-r$ | $r$ | $\ln(1/r)+r$ |
| $r\gg1$ | $1/r-1/r^2$ | $\ln r+1/r$ | $1/r$ |

The crossover is at $r=1$, where the two capture rates are equal and $f_0=1/2$.

**Illumination.** Let $\Delta=E_{Fn}-E_{Fp}$. The window between the trap levels is

$$W=E_{tn}-E_{tp}=\Delta+kT\ln\frac{(1+r)^2}{r}.$$

At $\Delta=0$ the full $f$ reduces to the equilibrium Fermi function.

## Recombination rate

Inserting $f$ into the net electron capture rate and summing over traps gives

$$U=\frac{c_nc_p\,np}{S}\left(1-e^{-\Delta/kT}\right)\int\frac{g(E)\,dE}{1+x+y}.$$

The bracket is $\Delta/kT-(\Delta/kT)^2/2$ to second order for $\Delta\ll kT$, and tends to 1 for $\Delta\gg kT$. The crossover is at $\Delta\sim kT$.

If $g$ varies little over $kT$ throughout the gap and $W\gg kT$, the integral becomes $\int_{E_{tp}}^{E_{tn}}g\,dE$. An exponential tail needs a closer look.

## Exponential tails: broad or steep

Take a valence tail $g=g_0e^{-(E-E_v)/E_0}$ and define

$$\alpha=\frac{kT}{E_0},\qquad D=\frac{E_{tp}-E_v}{kT}=\ln\frac{c_pN_v}{S}.$$

At $E_{tn}$ the tail is lower than at $E_{tp}$ by $e^{-W/E_0}$. For $W\gg E_0$ and $W\gg kT$ the far edge drops out, and the integral is $g_0kT\,J$ with

$$J(\alpha,D)=\int_0^\infty\frac{e^{-\alpha t}}{1+e^{D-t}}\,dt .$$

A conduction tail gives the same $J$ with $D=(E_c-E_{tn})/kT=\ln(c_nN_c/S)$.

For $\alpha<1$, put $t=D+s$. Extending the lower limit to $-\infty$ gives $\pi e^{-\alpha D}/\sin\pi\alpha$. The added piece has integrand $e^{(1-\alpha)s}$ to leading order and must be subtracted:

$$J=\frac{\pi}{\sin\pi\alpha}e^{-\alpha D}-\frac{e^{-D}}{1-\alpha}+O(e^{-2D}).$$

For $1<\alpha<2$, the identity $1/(1+z)=1/z-1/[z(1+z)]$ with $z=e^{D-t}$ gives

$$J(\alpha,D)=e^{-D}\left[\frac1{\alpha-1}-J(\alpha-1,D)\right],$$

which leads to the same two terms. They now exchange roles: the second is the larger one at large $D$. At $\alpha=1$ direct integration gives $J=e^{-D}\ln(1+e^D)$.

| Tail | Leading $J$ | Leading relative correction |
|---|---|---|
| broad, $\alpha<1$ | $\pi e^{-\alpha D}/\sin\pi\alpha$ | $-\dfrac{\sin\pi\alpha}{\pi(1-\alpha)}e^{-(1-\alpha)D}$ |
| crossover, $\alpha=1$ | $De^{-D}$ | $e^{-D}/D$ |
| steep, $1<\alpha<2$ | $e^{-D}/(\alpha-1)$ | $\dfrac{\pi(\alpha-1)}{\sin\pi\alpha}e^{-(\alpha-1)D}$ |

A sharp cut at $E_{tp}$ would give $e^{-\alpha D}/\alpha$. The broad-tail result exceeds it by $\pi\alpha/\sin\pi\alpha\simeq1+\pi^2\alpha^2/6$ for small $\alpha$. In a steep tail the states near the band edge dominate, although they lie outside the window. The crossover temperature is $E_0/k$, and the crossover region is $|1-\alpha|D\lesssim1$.

## Scaling with light

Raise $n$ and $p$ together at fixed $r$, with $\Delta\gg kT$. The prefactor of $U$ grows as $n$, and $D$ falls by the logarithm of the same factor. The local exponent is therefore $m=d\ln U/d\ln n=1-\partial\ln J/\partial D$:

- broad: $m\simeq1+\alpha-\dfrac{\sin\pi\alpha}{\pi}e^{-(1-\alpha)D}$
- steep: $m\simeq2+\dfrac{\pi(\alpha-1)^2}{\sin\pi\alpha}e^{-(\alpha-1)D}$

If uniform generation $G$ balances $U$, then locally $n\propto G^{1/m}$, and the electron lifetime $\tau_n=n/U$ scales as $n^{1-m}$.

## Numbers for the a-Si:H model

The conditions are $T$ = 300 K, $n$ = 10¹⁴ cm⁻³ and $p$ = 5 × 10¹³ cm⁻³. All material parameters are assumed:

- gap 1.75 eV, and $N_c=N_v$ = 2.5 × 10²⁰ cm⁻³
- $c_n$ = 10⁻⁸ cm³/s and $c_p$ = 2 × 10⁻⁹ cm³/s for both tails
- $g_0$ = 2 × 10²¹ cm⁻³ eV⁻¹ for both tails
- $E_0$ = 45 meV for the valence tail and 20 meV for the conduction tail

The tails are the model's only traps.

**Occupancy.** The capture ratio is $r$ = 0.100, so the plateau lies at $f_0$ = 0.909. The level $E_{tn}$ is 0.378 eV below $E_c$, and $E_{tp}$ is 0.337 eV above $E_v$. The window is $W$ = 1.03 eV, against $\Delta$ = 0.970 eV. Of the difference, 2.46 meV lies on the electron side and 62.0 meV on the hole side.

**Tails.**

| Quantity | Valence tail | Conduction tail |
|---|---|---|
| $\alpha$ | 0.574 | 1.29 |
| $D$ | 13.0 | 14.6 |
| crossover temperature $E_0/k$ (K) | 522 | 232 |
| $\lvert1-\alpha\rvert D$ | 5.54 | 4.28 |
| $g_0kT\,J$ (cm⁻³) | 9.36 × 10¹⁶ | 7.65 × 10¹³ |
| $J$ divided by sharp-cut value | 1.85 | 315 |
| exponent $m$ | 1.57 | 2.00 |

The valence tail is broad and the conduction tail steep. The sharp cut misses the conduction-tail integral by more than a factor of 100, but the valence tail carries a fraction 0.999 of the recombination.

**Rate and lifetime.** The sum over both tails is $U$ = 8.51 × 10²¹ cm⁻³ s⁻¹, which is also the generation rate needed to hold these densities. The electron lifetime is $\tau_n$ = 11.7 ns. With the valence tail's exponent, $n$ grows locally as $G$ to the power 0.636.